Why divacancy spins in natural SiC can outlast NV spins in diamond

Take two crystals of natural isotopic composition, pure enough that no other electron spins matter. One is diamond with a nitrogen-vacancy centre, the other 4H-SiC with a divacancy along the crystal axis. Both centres carry an electron spin S = 1, and in both a Hahn echo decays because surrounding nuclear spins change the magnetic field at the electron. Diamond holds 1.89 spins of 13C per nm³. SiC holds 2.28 of 29Si and 0.52 of 13C, together 2.80 per nm³. The denser bath might be expected to give the shorter coherence time, yet the model below gives the longer one.

The average distance between like spins does not explain this. A 29Si spin in SiC has its nearest 29Si neighbour at about 0.44 nm on average; for 13C in diamond the figure is about 0.45 nm. What differs is the smallest distance that the lattice allows: 0.307 nm between like spins in SiC, 0.154 nm in diamond. This matters together with two other facts: unlike nuclei can hardly exchange spin in a field, and the 29Si moment is smaller than that of 13C.

**What an echo can and cannot remove**

The qubit consists of the electron levels m = 0 and m = −1, with the magnetic field B along the defect axis. The nuclei are unpolarized spins 1/2, and T2 is the total echo time t at which coherence has fallen to 1/e. Energies are written as angular frequencies.

A static nuclear field adds opposite phases in the two halves of the echo and cancels. Loss needs nuclear motion that depends on the electron state. Single nuclei tilted by the electron's field add a small modulation, estimated at the end. The decay modelled here comes from joint flips of two nuclei, coupled by

(κ₁₂/r³)[I₁·I₂ − 3(I₁·n)(I₂·n)],  κ₁₂ = μ₀γ₁γ₂ħ/4π.

Here r is their distance and n the unit vector between them, at angle θ to the field. In I₁·I₂ the operator I₁₊I₂₋ has coefficient 1/2. In (I₁·n)(I₂·n) it has coefficient sin²θ/4. The flip-flop coefficient is therefore

1/2 − (3/4)sin²θ = −(1/4)(1 − 3cos²θ).

The double flip I₁₊I₂₊ has a coefficient of magnitude (3/4)sin²θ.

Each process connects two states: ↑↓ with ↓↑, or ↑↑ with ↓↓. In either subspace, apart from a constant,

H_m = (h_m σz + X σx)/2,  w_m² = h_m² + X².

The index of h and w is 0 for m = 0 and 1 for m = −1. The splitting h_m contains the Zeeman energies and, for m = −1, the hyperfine energies. Since X/2 is the matrix element,

flip-flop: |X| = |κ₁₂(1 − 3cos²θ)|/(2r³)
double flip: |X| = 3|κ₁₂|sin²θ/(2r³).

The I₁zI₂z term is constant within each subspace and the same for both m, so it drops out. Other dipolar terms, which flip one nucleus, are off resonance by a nuclear Zeeman frequency and are neglected.

Each half of the echo lasts t/2. With a_m = w_m t/4 and the unit vector n_m = (X, 0, h_m)/w_m, the evolution in one half is

U_m = cos a_m − i sin a_m (n_m·σ).

The pulse exchanges the electron levels, so the nuclei follow U₁U₀ on one branch and U₀U₁ on the other. These differ by the commutator

U₁U₀ − U₀U₁ = −2i sin a₀ sin a₁ (n₁×n₀)·σ.

For two such 2×2 matrices V and W, Tr[(V−W)†(V−W)] = 4 − 2Tr(W†V). The left side here is 8|n₀×n₁|²sin²a₀ sin²a₁. The overlap Tr(W†V)/2 is thus 1 − 2|n₀×n₁|²sin²a₀ sin²a₁. An unpolarized pair is in a given subspace with probability 1/2, so each process lowers its coherence by Q, with

Q = [X(h₁−h₀)/(w₀w₁)]² sin²(w₀t/4) sin²(w₁t/4).

A pair does harm only if it can flip, and if the electron state changes how it flips.

**Why unlike nuclei stay quiet**

The moments of 13C and 29Si have opposite signs: γ/2π is 10.708 and −8.465 MHz/T. At 50 mT the flip-flop is detuned by the sum of the magnitudes, 959 kHz. The double flip is detuned by only their difference, 112 kHz, and this smaller number sets the field requirement.

Take the closest unlike pair, with |κ₁₂|/r³ = 2π × 901 Hz. For a bond tilted from the axis, sin²θ = 8/9, so the double-flip coupling is

|X|/2π = 1.5 × (8/9) × 901 Hz ≈ 1.2 kHz.

At 2 nm from the electron, with angular factor 1, the hyperfine shifts are 19.88/8 = 2.49 kHz for 13C and 15.72/8 = 1.97 kHz for 29Si. They have opposite signs, so the double-flip splitting changes by 0.52 kHz if both nuclei feel the same electron field. Then

Q ≲ (1.2 × 0.52/112²)² ≈ 2 × 10⁻⁹.

The field difference across the pair can raise this by a factor of about ten, but it remains negligible. In the random baths used below, which include both processes, unlike pairs supply about 10⁻⁶ of the summed pair loss at 1 ms. A finite set of baths mostly misses the rare, nearly resonant pairs close to the electron. Averaged over all occupations of sites beyond 0.5 nm, the share is a few times 10⁻⁵, depending on where the centre sits, and the worst single pair costs about 0.002 at 1 ms, which is still small.

The effect of detuning can be isolated in one pair at the closest unlike distance, with its bond along the axis. There the double flip vanishes and only the flip-flop acts. Diagonalization with the full dipolar coupling gives a largest loss of 3 × 10⁻¹¹ within 2 ms. If both nuclei are given the 29Si moment, the largest loss becomes 0.96.

The protection needs a field. Near the electron, its dipole field can cancel the applied one and bring the double flip close to resonance. For angular factor 1, that dipole field is 19.88/10.708 = 1.86 mT at 1 nm and falls as 1/R³. Cancellation at 50 mT occurs at R = (1.86/50)^(1/3) = 0.33 nm, where few nuclei sit. Unequal fields at the two nuclei can bring the double flip into resonance somewhat farther out, up to about 0.6 nm for bonded neighbours, but this still concerns only a few sites. At 1 mT even the simple cancellation would occur at 1.2 nm, inside the active bath, and the argument would no longer be safe.

**How much a like pair costs**

For like nuclei the Zeeman energies cancel in the flip-flop, so h₀ = 0 and h₁ = ΔA, the difference of their hyperfine shifts. Their double flip is detuned by twice the nuclear Zeeman frequency and is neglected. With κ = μ₀γ²ħ/4π,

Q = ΔA²/(ΔA²+X²) sin²(Xt/4) sin²(√(ΔA²+X²) t/4).

Treat the electron as a point dipole and keep only the hyperfine term along the field. For m = −1 the shift, up to an overall sign, is

A = K(1 − 3cos²Θ)/R³,  K = μ₀|γₑγ|ħ/4π.

Most relevant pairs have r much smaller than R, so ΔA is a gradient times r. Let N be the unit vector from the electron to the pair, z the unit vector along the field, and c = N·z. Differentiating R⁻³ − 3Z²R⁻⁵, where Z = Rc, gives

ΔA = K r h/R⁴,  h = [(15c²−3)N − 6c z]·n.

Next sum over all positions of a pair with fixed r and θ. Define

u = |ΔA|t/4 = K r|h|t/(4R⁴),
x = |X|t/4 = κt|1−3cos²θ|/(8r³).

At fixed direction, R³ = (Kr|h|t/4)^(3/4) u^(−3/4). Since R²dR = d(R³)/3, the volume element becomes

R²dR → (1/4)(Kr|h|t/4)^(3/4) u^(−7/4) du.

In these variables Q = [u²/(u²+x²)] sin²x sin²√(u²+x²), and therefore

F ≡ ∫Q d³R = (1/4)(Krt/4)^(3/4) H(θ) sin²x J(x),

H(θ) = ∫|h|^(3/4) dΩ,
J(x) = ∫₀^∞ u^(1/4) sin²√(u²+x²)/(u²+x²) du.

F is a volume: the space around the electron in which such a pair does damage, weighted by the loss. For two 29Si at 0.307 nm with cosθ = 0.3 and t = 1 ms, the formula gives 0.2606 nm³. Direct integration with the true hyperfine difference gives 0.2597 nm³.

If each possible pair k were present independently with small probability q_k, the mean coherence would be the product of the factors 1 − q_kQ_k, close to exp(−S) with S = Σq_kQ_k. Pairs that share a nucleus are not independent, so this is an approximation. For a crystal with unit-cell volume V and occupation probabilities p,

S(t) = (1/2V) Σ_o Σ_r p_o p_(o+r) F(t; r).

Here o runs over the sites of one cell and r over the displacements to sites of the same nuclear species. The factor 1/2 prevents double counting, and T2 follows from S(T2) = 1.

**Two limits**

If x ≪ 1, the pair has barely begun to flip. Then sin²x becomes x² and J(x) becomes J(0). Integration by parts gives

J(0) = ∫₀^∞ u^(−7/4) sin²u du = (4/3)∫₀^∞ u^(−3/4) sin2u du
= (4/3) 2^(−1/4) Γ(1/4) sin(π/8) = 1.556.

The factor K^(3/4) supplies γ^(3/4), and κ² supplies γ⁴. The distance enters as r^(3/4) × r^(−6). For each species,

S ∝ γ^(19/4) t^(11/4) Σ r^(−21/4),

with the occupation and angular factors left inside the sum. Close pairs are penalized steeply, and so are large moments.

This limit describes SiC. For the nearest 29Si pairs |1−3cos²θ| is close to 1, κ = 2π × 4.748 = 29.8 rad/s nm³, and at the final T2 of 1.33 ms

x ≈ 29.8 × 0.00133/(8 × 0.307³) ≈ 0.17.

The power law alone gives T2 = 1.32 ms, against 1.33 ms from the full sum.

In diamond the nearest tilted pairs have |1−3cos²θ| = 2/3. With κ = 2π × 7.598 = 47.7 rad/s nm³ and T2 = 0.905 ms, x is about 1. These pairs complete a substantial part of a flip within each half of the echo, and their sin²x can grow no further than 1.

The opposite limit ignores the lattice and lets r take every value. The sum over r becomes an integral of r²dr r^(3/4) sin²x J(x). At fixed x, r scales as (κt)^(1/3), so the integral scales as (κt)^(5/4). Including K,

S ∝ n²(Kt)^(3/4)(κt)^(5/4) ∝ n²γ^(13/4)t²,

where n is the density of the species. Unlike pairs are still silent, so the two species in SiC add in S. With γSi/γC = 0.791 in magnitude, the ratio of T2 in SiC to that in diamond would be

1.886/√(2.277² × 0.791^(13/4) + 0.521²) ≈ 1.15.

A structureless bath would thus favour SiC by only about 15 %. The larger advantage found below needs the lattice, which forbids the closest like pairs. The local exponent d ln S/d ln t at T2 tells the same story: 2.71 in SiC, near the weak-pair value 2.75, and 2.23 in diamond, between the two limits.

**What the sums give**

At 50 mT the lattice sums, with pairs out to 1.5 nm, give

diamond: T2 = 0.91 ms
SiC: T2 = 1.33 ms,

a ratio of 1.47. Extending the pair range to 3 nm lowers the two values to 0.90 and 1.32 ms and leaves the ratio at 1.47, so the last digit of each T2 is uncertain. Eighty explicit random baths for each crystal, with unlike pairs included, give 0.94 ± 0.02 and 1.33 ± 0.01 ms. In diamond, 80 % of the loss at T2 comes from pairs closer than 0.307 nm, a range in which SiC has no like pairs at all.

The causes can be separated by altering SiC on paper, one property at a time, with its lattice and spin densities held fixed:

- Give every nucleus the 29Si moment. No moment grows, but former unlike pairs become resonant, and T2 falls to 0.99 ms.
- Scramble both species over both sublattices, keeping unlike pairs silent. Like spins may now be bonded neighbours, and T2 falls to 1.02 ms.
- Give 29Si a moment as large as that of 13C, again keeping unlike pairs silent. T2 falls to 0.92 ms.

Each change removes most of the advantage over diamond. The three effects therefore work together, and their separate reductions should not be added. The third has a simple estimate: for 29Si alone the weak-pair law predicts a reduction of T2 by (1/0.791)^(19/11) ≈ 1.50, while the full sum gives 1.33/0.92 ≈ 1.45. If all spins are made identical with the 13C moment, T2 is 0.67 ms. SiC then loses to diamond, as the count of spins first suggested.

The centres also differ in spread. Among the 80 random baths for each crystal, the 10th to 90th percentile range of T2 is 0.67 to 1.11 ms in diamond and 1.24 to 1.42 ms in SiC. Diamond depends more on a few strong pairs. Six nuclei chosen from the strongest pairs cause an average loss of 0.40 at 1 ms in diamond, but 0.05 in SiC, where the choice was made among 29Si only. In this model a randomly chosen SiC centre outlasts a randomly chosen diamond centre with probability 0.99.

The same groups of six show how well independent pairs describe the motion. Six-spin dynamics, solved exactly with the flip-flop and I_zI_z terms of the dipolar coupling, differ from the product of pair factors by about 0.001 in diamond and by less in SiC. The strongest pairs usually lie more than 1 nm apart, so this test is mild. For compact groups, the six nuclei nearest to a strong pair, the mean difference at T2 is about 0.004 on a loss of 0.06 in diamond and 0.0015 on 0.046 in SiC, and reaches 0.05 in single diamond groups. This supports the pair picture for small groups at the level of several per cent, but does not prove it for the whole bath.

**Where real samples depart from the model**

Echo times of roughly a millisecond are known for both centres in good natural crystals, so the calculated scale is realistic. The digits belong to the model. It replaces the electron cloud by a point, omits contact hyperfine coupling, and leaves nuclei within 0.5 nm out of the random baths. Hyperfine terms that tilt single nuclei add an echo modulation at 50 mT, with a typical mean loss of about 0.04 in diamond and 0.07 in SiC from nuclei beyond 0.5 nm. Closer nuclei matter here: admitting them down to 0.3 nm, still as point dipoles, raises the values to about 0.07 and 0.16. It grows as the field is lowered.

The model also treats m = 0 and m = −1 as pure, well-separated electron states. For the divacancy this fails near one particular field. Its zero-field splitting is about 1.3 GHz, so the two levels cross near 47 mT, and at 50 mT they are less than about 0.1 GHz apart. Hyperfine coupling across the axis then mixes them slightly and couples the nuclei to one another through the electron, which adds loss. With the full S = 1 Hamiltonian and a splitting of 1.336 GHz, the summed pair loss at 1 ms in three sample baths, 0.4 to 0.7 in the model, rises by up to 0.17 at 50 mT and several-fold at 48 mT, but changes by less than 0.01 at 75 mT. The SiC value is therefore optimistic at 50 mT itself. A measurement should stay clear of this crossing, for instance at 75 mT. There the two levels are nearly 0.8 GHz apart in both centres, and the modulation is weaker than at 50 mT. The lattice sums for like pairs do not contain the field, so their T2 values are the same there. Thermal polarization of the nuclei is negligible: at 4 K and 50 mT it is about 3 × 10⁻⁶ for 13C. Optical pumping of the centre can polarize nearby nuclei, which the model leaves out.

Another assumption that a device can break is the absence of other electron spins. In SiC their coupling multiplied by T2 reaches 1 at a density near 2 × 10¹⁵ cm⁻³. This is a scale for concern rather than a calculated T2, but a sample doped to that level with unpaired electrons cannot be assumed to show the nuclear limit. Spin-lattice relaxation matters too: if it multiplies the coherence by exp(−t/T1), a T1 of 4.8 ms shortens the SiC value by 10 %. The advantage of SiC is therefore a statement about clean crystals, slow relaxation and fields of tens of mT away from the level crossing of the divacancy. The numerical output below lists the values used here.

Values computed for the example and the checks

```
field 50 mT; abundance 13C 1.07 %, 29Si 4.68 %
gamma/2pi: 13C 10.708, 29Si -8.465 MHz/T
lattice: diamond a 0.3567 nm; 4H-SiC a 0.3073, c 1.0053 nm
13C density in diamond: 1.886 nm^-3
29Si, 13C, total density in SiC: 2.277, 0.521, 2.798 nm^-3
smallest like-spin distance: diamond 0.1545, SiC 0.3073 nm
smallest unlike-spin distance in SiC: 0.1882 nm
mean nearest like spin: 13C in diamond 0.452, 29Si in SiC 0.438 nm
dipolar constant/2pi: 13C-13C 7.598, 29Si-29Si 4.748 Hz nm^3
electron-nuclear constant/2pi: 13C 19.88, 29Si 15.72 kHz nm^3
unlike flip-flop detuning/2pi: 958.6 kHz
unlike double-flip detuning/2pi: 112.1 kHz
closest unlike pair, dipolar constant/r^3/2pi: 901 Hz
largest loss, closest unlike pair, exact: 2.8e-11
same pair with both moments 29Si: 0.956
pair formula error: like 1.6e-06, unlike 4.4e-16
J(0): 1.5556; position integral: brute 0.2597, formula 0.2606 nm^3
S at 1 ms, lattice sum: diamond 1.250, SiC 0.462
S at 1 ms, random baths: diamond 1.187 +- 0.048, SiC 0.463 +- 0.009
T2, lattice sum: diamond 0.905, SiC 1.329 ms; ratio 1.468
T2, 80 random baths each: diamond 0.94 +- 0.02, SiC 1.33 +- 0.01 ms
T2 of SiC from weak-pair power law: 1.319 ms
log slope of S at T2: diamond 2.23, SiC 2.71
single-centre T2, 10th to 90th percentile, diamond: 0.67 to 1.11 ms
single-centre T2, 10th to 90th percentile, SiC: 1.24 to 1.42 ms
chance that a random SiC centre outlasts a random diamond one: 0.99
share of diamond loss at T2 from pairs closer than 0.307 nm: 0.799
SiC T2, all moments equal to 29Si (unlike pairs resonant): 0.985 ms
SiC T2, species scrambled over both sublattices: 1.020 ms
SiC T2, 29Si moment as large as 13C, unlike pairs still off: 0.917 ms
SiC T2, all spins identical with 13C moment: 0.668 ms
unlike-pair share of S in SiC at 1 ms: 8.6e-07
six-spin exact loss at 1 ms: diamond 0.399, SiC 0.050
mean error of pair product there: diamond 0.001, SiC 0.000
neglected echo modulation, median summed mean loss: diamond 0.040, SiC 0.069
electron-spin impurity density with coupling*T2 = 1 in SiC: 2.3e+15 cm^-3
relaxation time that would shorten SiC T2 by 10 %: 4.8 ms
13C polarization at 4 K: 3.2e-06
```
